Collapse barrier of a skyrmion: comments on the 360° wall estimate

The line under comment reads: at zero field the skyrmion energy is E₀ = 8πAt √(1 − (D/Dc)²), so collapse through the zero-size Belavin–Polyakov state costs ΔE = 8πAt [1 − √(1 − (D/Dc)²)]. The comments supply the premises and the missing steps.

[1] On "the skyrmion energy": which energy is meant

The magnetisation direction is a unit vector m that does not vary through the magnetic thickness t. At zero field its energy is

E = t ∫ { A|∇m|² + K(1 − m_z²) + D[m_z ∇·m − (m·∇)m_z] } d²r.

Here A > 0 is the exchange stiffness, K > 0 the effective perpendicular anisotropy, and D the interfacial Dzyaloshinskii–Moriya constant. The dipolar energy is taken in its local thin-film form, K = K_u − μ₀M_s²/2, where K_u is the uniaxial anisotropy and M_s the saturation magnetisation. The uniform state m_z = 1 then has E = 0.

Let D > 0. For D < 0, reversing the in-plane part of m changes the sign of the D term and leaves the other two unchanged, so the results hold with |D|.

[2] On the same words: reduction to one angle

Take an axisymmetric texture m = sin θ(r) e_r + cos θ(r) e_z, with θ = π at the centre and θ → 0 far away. The radial derivative of m has length |θ′|. The azimuthal derivative, divided by r, has length |sin θ|/r. Hence |∇m|² = θ′² + sin²θ/r².

For the D term, ∇·m = θ′ cos θ + sin θ/r and (m·∇)m_z = −θ′ sin²θ. The bracket is therefore θ′ + sin θ cos θ/r. With d²r = 2πr dr,

E/(2πt) = A X + K Y − D Z,

X = ∫ (r θ′² + sin²θ/r) dr,
Y = ∫ r sin²θ dr,
Z = −∫ (r θ′ + sin θ cos θ) dr.

All three integrals run from 0 to ∞. X is a pure number, Y an area and Z a length.

[3] A second form of Z

Write sin θ cos θ = ½ sin 2θ and integrate by parts. For profiles with r sin 2θ → 0 at both ends, ∫ ½ sin 2θ dr = −∫ r θ′ cos 2θ dr. Since 1 − cos 2θ = 2 sin²θ,

Z = −2 ∫ r θ′ sin²θ dr.

For a falling angle Z is positive, so D > 0 lowers the energy of this texture, whose in-plane part points outwards.

[4] On "the 360° wall model": the profile

The profile has two lengths, a radius R and a wall width w:

tan(θ/2) = sinh(R/w) / sinh(r/w).

At r = R the angle is π/2. On a line through the centre m turns from up to down and on to up. Its in-plane part points outwards on both sides, so the rotation keeps its sense and totals 360°.

Put x = r/w and ρ = R/w. The logarithm of the profile is ln tan(θ/2) = ln sinh ρ − ln sinh x, and its derivative gives

dθ/dx = −coth x sin θ.

[5] The thin-wall terms

Let ρ be large and put y = x − ρ. Near the wall the ratio of hyperbolic sines tends to e^(−y), so sin θ → sech y and coth x → 1. The weight r becomes w(ρ + y), whose y part gives zero because sech y is even. With ∫ sech² y dy = 2 and ∫ sech³ y dy = π/2 over the whole line, the leading terms are

radial part of X: 2ρ,
azimuthal part of X: 2/ρ,
Y: 2ρw²,
Z: πρw.

The azimuthal part comes from ∫ sech² y/(ρ + y) dy. Expanding the denominator, the next even term is (1/ρ³) ∫ y² sech² y dy = π²/(6ρ³). Relative to the kept term 2/ρ it is π²/(12ρ²).

The model consists in taking these leading terms as the energy at every ρ > 0:

E/t = 4πA(R/w + w/R) + 4πKRw − 2π²DR.

This is a premise beyond the limit in which the terms were obtained. Comment [13] returns to the integrals without it.

[6] On "Dc"

Divide the model energy by 2πRt and let R → ∞ at fixed w. What remains is the energy of a straight wall per unit area of wall:

σ = 2(A/w) + 2(Kw) − πD.

The first two terms have the fixed product 4AK, so their sum is at least 4√(AK), with equality at w = Δ = √(A/K). The lowest wall energy is 4√(AK) − πD. It vanishes at

Dc = 4√(AK)/π.

Set d = D/Dc and require 0 < d < 1, so that a straight wall costs energy.

[7] On "√(1 − (D/Dc)²)": the minimum without differentiation

Measure the width by u = w/Δ and write E = 4πAt e. Since Kw²/A = u² and (π/2)Dw/A = 2du, the model energy becomes

e(ρ, u) = 1/ρ + ρ(1 − 2du + u²).

Let s = √(1 − d²). Then 1 − 2du + u² = s² + (u − d)², and completing a second square gives

e = 2√(1 − d²) + (1/√ρ − s√ρ)² + ρ(u − d)².

Both squares are non-negative, and they vanish together at u = d and ρ = 1/s. This is therefore the single global minimum:

w₀ = dΔ,
R₀ = dΔ/√(1 − d²),
E₀ = 8πAt √(1 − d²).

The equilibrium ratio R₀/w₀ = 1/s is large when d is close to 1. That is the range in which the premise of comment [5] agrees with its own derivation.

[8] Why the term w/R may not be dropped

Without the azimuthal exchange the model reads e = ρ[s² + (u − d)²]. The bracket is positive, so e falls towards zero as ρ → 0 and no minimum at finite radius exists. The small term 2/ρ supplies the outward push that balances the positive wall energy.

[9] How the energy divides at equilibrium

Insert u = d and ρ = 1/s. In units of 4πAt the parts are

exchange: s + 1/s,
anisotropy: d²/s,
Dzyaloshinskii–Moriya: −2d²/s.

The sum is s + (1 − d²)/s = 2√(1 − d²), as it must be.

The last two parts also satisfy a scaling condition. Stretching the texture by a factor λ leaves exchange unchanged, multiplies the D part by λ and the anisotropy part by λ². Stationarity at λ = 1 requires the D part to equal minus twice the anisotropy part, which the list fulfils.

The exchange part exceeds 2, because s + 1/s > 2 for s < 1. The skyrmion thus lies below 8πAt in total energy while its exchange energy alone lies above 8πAt.

[10] On "so collapse costs": the path inside the model

The difference of two energies is a barrier when two things are shown: no collapse path passes lower, and some path passes no higher.

For the first, the size is R = ρuΔ. If R → 0, then along any sequence of states either u → 0 or, on a subsequence with u bounded away from zero, ρ → 0. In the second case e ≥ 1/ρ grows without bound. In the first case e approaches ρ + 1/ρ or grows without bound, and from

e ≥ 2√(1 − 2du + u²)

its lower limit is at least 2. The inequality holds because 1/ρ and ρ(1 − 2du + u²) have a product independent of ρ. Every collapse path therefore has to reach energies arbitrarily close to 8πAt or higher.

For the second, choose at each u the ratio that gives equality, ρ = 1/√(1 − 2du + u²), and lower u from d to 0. Along this path

e = 2√(1 − 2du + u²).

The radicand has derivative 2(u − d) < 0 for u < d, so e rises steadily from 2√(1 − d²) towards 2. The radius R = Δu/√(1 − 2du + u²) has a derivative in u proportional to 1 − du > 0, so it shrinks steadily to zero. The energy never exceeds 2 on the way. Hence the model's barrier is

ΔE = 8πAt (1 − s) = 8πAt [1 − √(1 − (D/Dc)²)].

The top of the barrier is the limiting point of zero size. It is not a stationary state of finite radius.

[11] On "the Belavin–Polyakov state": why its energy is 8πAt

In the model this energy arises from the minimum of ρ + 1/ρ at ρ = 1, where a thin-wall formula is not justified by its limit. The same value follows independently from the integral X. From a² + b² ≥ 2|ab|,

r θ′² + sin²θ/r ≥ 2|θ′ sin θ|.

Integration from θ = π to θ = 0 gives X ≥ 4, hence an exchange energy 2πAtX of at least 8πAt. Equality requires rθ′ = −sin θ for a falling angle. Its solution is

tan(θ/2) = a/r,

the Belavin–Polyakov profile, with any radius a > 0. Exchange alone does not fix the size, as the scaling in comment [9] already shows.

[12] On "zero-size": a gap at large distance

At finite a the Belavin–Polyakov profile has sin θ = 2ar/(r² + a²). Far out, r sin²θ falls as 1/r, so Y diverges logarithmically. With K > 0 the profile at finite a has infinite energy. The limit a → 0 therefore needs a cut-off, and the 360° profile provides one.

Keep w fixed and let ρ → 0. At r much smaller than w the profile becomes tan(θ/2) = R/r, while at large r it decays exponentially. The exchange integral can be bounded from both sides. With the derivative from comment [4],

X = ∫ x sin²θ coth² x dx + ∫ (sin²θ/x) dx.

Use coth² x = 1 + 1/sinh² x ≤ 1 + 1/x² and then 1/x ≤ coth x:

X ≤ Y/w² + 2 ∫ sin²θ coth x dx.

The last integral is ∫ sin θ dθ from 0 to π, which equals 2. Together with comment [11],

4 ≤ X ≤ 4 + Y/w².

It remains to show that Y/w² → 0. Below x = ρ use sin²θ ≤ 1. Above it use sin θ ≤ 2 sinh ρ/sinh x and x ≤ sinh x:

Y/w² ≤ ρ²/2 + 4 sinh²ρ ln coth(ρ/2).

The right side vanishes as ρ → 0, because ρ² ln(1/ρ) does. Hence X → 4 and Y → 0. For Z, the Cauchy–Schwarz inequality applied to comment [3] gives

|Z| ≤ 2√(∫ r θ′² dr) √(∫ r sin⁴θ dr) ≤ 2√(XY),

so Z → 0 as well. The energy of comment [2], with its integrals intact, tends to 8πAt along this family.

[13] What the intact integrals say about the barrier

Define collapse as a path of axisymmetric textures of comment [2] on which Y → 0. Since AX + KY − DZ ≥ AX − 2D√(XY), and since the right side increases with X for X ≥ 4 once D√Y/A < 2,

E ≥ 8πt (A − D√Y).

The right side tends to 8πAt. Every such path must therefore climb to 8πAt or arbitrarily close to it, now without the thin-wall premise.

The starting energy is the lowest energy of the class, and any trial texture lies at or above it. Take as trial the 360° profile with w₀ and R₀, and evaluate its integrals in full:

e_trial = X/2 + d²Y/(2w₀²) − (2/π)d²Z/w₀.

The second and third coefficients follow from u = d and D = 4d√(AK)/π. The barrier of the continuum energy then obeys

ΔE ≥ 4πAt (2 − e_trial).

This inequality gives a floor that can be set beside the estimate.

[14] How the estimate responds to D and A

At fixed A and K, the logarithmic derivative of ΔE with respect to D is d²/[s(1 − s)]. With d² = (1 − s)(1 + s) it becomes

∂ ln ΔE/∂ ln D = 1 + 1/s = 1 + R₀/w₀.

At fixed K and D, a change of A also changes d, because d² is proportional to 1/A. The result is

∂ ln ΔE/∂ ln A = ½(1 − 1/s) < 0.

A stiffer exchange raises the zero-size energy, but it raises the skyrmion energy more, since the skyrmion carries the larger exchange integral found in comment [9]. Within the model the barrier falls, although A stands in front of the formula.

[15] On "t": layers that collapse together

Let N equal magnetic layers of thickness t₁ each carry the energy of comment [1], with dipolar fields between layers left out. If all layers hold the same texture at every moment, their energies add and

t = N t₁.

Non-magnetic spacers do not enter t. An interlayer exchange energy proportional to m_i·m_(i+1) keeps a constant value, because the two directions coincide everywhere. It cancels from the barrier.

The common collapse is a separate premise. Without interlayer coupling the layers may collapse in turn. The first has to climb 8πAt₁(1 − s). Once it is uniform its energy is zero, so each later summit lies lower than the first by one more skyrmion energy 8πAt₁s. The highest summit is the first one, and the barrier is ΔE/N.

[16] Numerical illustration: a model Ir/Co/Pt stack

Take N = 10 repeats at T = 300 K, assumed to collapse together. The following values are assumed parameters of a model stack:

cobalt thickness per layer t₁ = 0.6 nm,
exchange stiffness A = 10⁻¹¹ J/m,
effective anisotropy K = 3 × 10⁵ J/m³,
Dzyaloshinskii–Moriya constant D = 2 × 10⁻³ J/m².

The magnetic thickness is t = 6 nm. The formulas then give

Dc = 0.00221 J/m²,
d = D/Dc = 0.907,
s = √(1 − d²) = 0.421,
Δ = √(A/K) = 5.77 nm,
w₀ = 5.24 nm,
R₀ = 12.4 nm,
R₀/w₀ = 2.37.

The zero-size state lies at 8πAt = 9.41 eV and the skyrmion at E₀ = 3.97 eV. The barrier is

ΔE = 5.45 eV = 211 k_BT.

The integrals of comment [13] give e_trial = 0.920, against 2√(1 − d²) = 0.843 in the thin-wall model. The continuum barrier for the common collapse is therefore at least 5.08 eV, or 197 k_BT. This floor is 0.933 of the estimate.

The logarithmic slope with respect to D is 3.37. If the layers were uncoupled and collapsed in turn, the estimate would be 21.1 k_BT. These numbers belong to the model stack with the assumed parameters.